# Edge grooving by a sinusoidal conditioner sweep

A conditioner that sweeps sinusoidally across a rotating polishing pad comes to rest at each end of its stroke. It therefore spends more time per millimetre of radius near the ends than in the middle. Under the premises below, the ring-averaged wear rate is proportional to this dwell time and peaks near each end of the stroke. A groove here means such a peak of the ring-averaged wear profile.

## 1. Premises and notation

The pad is a plane that rotates about its axis at a constant angular velocity $\Omega>0$. Positions are given in the frame of the machine by polar coordinates $(r,\theta)$ centred on that axis, with $\theta$ increasing in the direction of rotation. Angles are in radians. The depth of pad material removed is $h$, counted positive for wear.

**Wear law.** A point of the pad under the conditioner wears according to Preston's law,

$$
\frac{dh}{dt}=K\,p\,v , \tag{1}
$$

where $p$ is the contact pressure, $v$ is the sliding speed between conditioner and pad, and $K$ is a constant with the unit $\mathrm{Pa^{-1}}$. Points outside the contact do not wear.

**Contact.** The conditioner is a flat disc of radius $a$, pressed on the pad with a constant force $F$. The pressure is uniform, $p=F/(\pi a^2)$, and does not depend on the depth already worn.

**Motion.** The disc does not spin. Its centre moves along the radial line $\theta=0$ according to

$$
r_c(t)=r_0+A\sin\omega t , \tag{2}
$$

with mid-sweep radius $r_0$, amplitude $A$ and period $T=2\pi/\omega$. The disc stays on the pad and clear of the axis, so $r_0-A-a>0$.

**Averaging.** The wear rate is averaged first around a ring of radius $r$, which gives $w(r,t)$, and then over one sweep period, which gives the cycle-averaged rate $W$. After $N$ whole cycles the mean depth removed from the ring is $W N T$.

Three radial offsets are used:

- $x=r-r_0$ is the position of the ring, measured from mid-sweep.
- $\xi=r_c-r_0$ is the position of the disc centre, measured from mid-sweep.
- $s=r-r_c=x-\xi$ is the position of the ring, measured from the disc centre.

The turning points of the sweep are at $\xi=\pm A$. The main result rests on three limits, each named where it enters:

- **Slow sweep:** $\omega A\ll\Omega\,(r_0-A-a)$.
- **Narrow disc:** $a\ll r_0-A$.
- **Point conditioner:** $a\ll A-|x|$ at the ring considered.

## 2. Wear of one ring at one instant

### Sliding speed

Take Cartesian axes with the first axis along the sweep line. The pad material at $(r,\theta)$ has the velocity $(-\Omega r\sin\theta,\ \Omega r\cos\theta)$. Because the disc does not spin, all its points share the velocity $(\dot\xi,\,0)$, where the dot denotes a time derivative. The squared magnitude of the difference is

$$
v^2=\Omega^2r^2+\dot\xi^{\,2}+2\,\Omega r\,\dot\xi\sin\theta . \tag{3}
$$

By the triangle inequality, $v$ differs from $\Omega r$ by at most $|\dot\xi|$, and Eq. (2) gives $|\dot\xi|\le\omega A$. Every point of contact has $r\ge r_0-A-a$. In the slow-sweep limit we may therefore put $v=\Omega r$.

### Arc of contact

A ring passes under the disc when $|s|<a$. It does so along an arc $-\theta_c<\theta<\theta_c$, whose ends lie at the distance $a$ from the disc centre. The law of cosines gives

$$
a^2=r^2+r_c^2-2\,r\,r_c\cos\theta_c .
$$

Substituting $\cos\theta_c=1-2\sin^2(\theta_c/2)$ turns this into $a^2=s^2+4\,r\,r_c\sin^2(\theta_c/2)$, so

$$
\theta_c=2\arcsin z,\qquad z=\frac{\sqrt{a^2-s^2}}{2\sqrt{r\,r_c}} . \tag{4}
$$

For $|s|\ge a$ there is no contact, and we set $\theta_c=0$.

### Ring average

A ring consists of the same pad material at all times. Its mean depth therefore grows at the average of Eq. (1) over the full angle $2\pi$, whatever the ratio of $\omega$ to $\Omega$. The part of the ring outside the contact contributes zero, which leaves

$$
w(r,t)=\frac{Kp}{2\pi}\int_{-\theta_c}^{\theta_c}v\,d\theta . \tag{5}
$$

With $v=\Omega r$ the integrand is constant along the arc, and

$$
w=\frac{Kp\,\Omega}{\pi}\,r\,\theta_c . \tag{6}
$$

The product $r\theta_c$ is half the length of the arc. By Eq. (4) it can be written as

$$
r\,\theta_c=\sqrt{a^2-s^2}\;\sqrt{1+\frac{s}{r_c}}\;\frac{\arcsin z}{z} .
$$

In the narrow-disc limit, $s/r_c$ and $z$ both tend to zero, so the last two factors tend to 1. The half-arc becomes the half-chord $\sqrt{a^2-s^2}$. Inserting this and $p=F/(\pi a^2)$ into Eq. (6) gives

$$
w=C\,g(s),\qquad C=\frac{KF\Omega}{2\pi},\qquad g(s)=\frac{2\sqrt{a^2-s^2}}{\pi a^2}, \tag{7}
$$

with $g=0$ for $|s|\ge a$. The function $g$ is the radial footprint of the disc. Its integral over $s$ is 1, because $\sqrt{a^2-s^2}$ bounds a semicircle of area $\pi a^2/2$. The constant $C$ is thus the area removed per unit time from a radial cross-section of the pad.

The constant $C$ does not contain the radius. The disc removes volume at the rate $KF\Omega r_c$, which grows with radius, but that volume is spread over a circumference $2\pi r_c$, which grows in the same proportion. The radial variation of $W$ must then come from the footprint and from the time the disc spends at each position.

## 3. Dwell time of the sweep

Let $P(\xi)\,d\xi$ be the fraction of a cycle that the disc centre spends between $\xi$ and $\xi+d\xi$. The centre crosses this interval twice per cycle, once outward and once inward, and each crossing takes the time $d\xi/|\dot\xi|$.

From Eq. (2), $\xi=A\sin\omega t$ and $\dot\xi=\omega A\cos\omega t$. Eliminating the time with $\sin^2\omega t+\cos^2\omega t=1$ gives the same speed on both crossings:

$$
|\dot\xi|=\omega\sqrt{A^2-\xi^2} . \tag{8}
$$

Dividing the time of the two crossings by $T=2\pi/\omega$ gives the dwell density

$$
P(\xi)=\frac{2}{T\,|\dot\xi|}=\frac{1}{\pi\sqrt{A^2-\xi^2}},\qquad |\xi|<A, \tag{9}
$$

and $P=0$ outside the stroke. An antiderivative of $P$ is $\pi^{-1}\arcsin(\xi/A)$, which rises by 1 between $-A$ and $A$. The whole cycle is thus accounted for.

The sweep frequency has cancelled. A faster sweep shortens each crossing and makes crossings more frequent in the same proportion.

## 4. The cycle-averaged wear rate

In the slow-sweep limit, $w$ depends on time through the position $\xi$ alone. Its time average is then an average over positions, weighted by the dwell density:

$$
W(x)=\frac1T\int_0^T w\,dt=\int_{-A}^{A}w\,P(\xi)\,d\xi . \tag{10}
$$

For a narrow disc we insert Eq. (7) and change the variable from $\xi$ to $s=x-\xi$:

$$
W(x)=C\int_{-a}^{a}g(s)\,P(x-s)\,ds . \tag{11}
$$

The wear profile is the dwell density averaged over the footprint of the disc.

Now take the point-conditioner limit at a ring with $|x|<A$. The density $P$ is continuous there, so $P(x-s)$ tends to $P(x)$ across the whole footprint as $a$ shrinks. It comes out of the integral, and the remaining integral of $g$ is 1. Hence $W=C\,P(x)$, or

$$
\boxed{\,W_{\mathrm{pt}}(r)=\frac{KF\Omega}{2\pi^2\sqrt{A^2-(r-r_0)^2}}\,},\qquad |r-r_0|<A . \tag{12}
$$

The subscript marks the point conditioner, and the rate is zero outside the swept band. The factor $2\pi^2$ is the product of $2\pi$ from the ring average and $\pi$ from the dwell density. Since $KF$ is an area, the right side is a length per unit time.

The smallest rate in the band occurs at mid-sweep. Calling it $W_0$, we have

$$
W_0=\frac{KF\Omega}{2\pi^2A},\qquad \frac{W_{\mathrm{pt}}}{W_0}=\frac{1}{\sqrt{1-(x/A)^2}} . \tag{13}
$$

The shape of the profile depends on $x/A$ alone. Changing the force, the pad speed or the Preston coefficient rescales the whole profile and leaves the ratio of the wear at any two radii unchanged.

## 5. The peaks are integrable

Let $d=A-|x|$ be the distance from the ring to the nearer turning point. Then $A^2-x^2=d\,(A+|x|)$, and for $d\ll A$ Eq. (13) becomes

$$
W_{\mathrm{pt}}\simeq W_0\sqrt{\frac{A}{2d}} . \tag{14}
$$

The rate diverges as the inverse square root of $d$. The amount of material removed is nevertheless finite. For any two positions $x_1<x_2$ in the band, including its ends, the antiderivative of $P$ gives

$$
\int_{x_1}^{x_2}W_{\mathrm{pt}}\,dx=\frac{C}{\pi}\left(\arcsin\frac{x_2}{A}-\arcsin\frac{x_1}{A}\right). \tag{15}
$$

Over the whole band this integral equals $C=\pi AW_0$. The mean rate between $-A$ and $A$ is therefore $(\pi/2)\,W_0$, so mid-sweep wears at $2/\pi$ of the mean.

The volume removed per unit time follows by weighting each ring with its circumference $2\pi(r_0+x)$. Since $W_{\mathrm{pt}}$ is even in $x$, the term proportional to $x$ integrates to zero:

$$
\int_{-A}^{A}2\pi(r_0+x)\,W_{\mathrm{pt}}\,dx=2\pi r_0\,C=KF\Omega r_0 .
$$

This agrees with the time average of the instantaneous volume rate $KF\Omega r_c$, because the mean of $r_c$ is $r_0$.

Next consider the two edge strips $fA<|x|<A$, where $0<f<1$. Together they make up the fraction $1-f$ of the swept area. By Eq. (15), each strip loses cross-sectional area at the rate $(C/\pi)\arccos f$. The terms proportional to $x$ again cancel between the two strips, so their share of the removed volume is

$$
\eta=\frac{2}{\pi}\arccos f . \tag{16}
$$

For comparison, a sweep at constant speed with instantaneous reversals has $|\dot\xi|=2\omega A/\pi$. The first form of Eq. (9) then gives $P=A^{-1}/2$, and a point conditioner wears the band at the uniform rate $CP=(\pi/2)\,W_0$. The sinusoidal sweep removes the same volume, but shifts part of it from the middle of the band to the edges.

## 6. Effect of the sweep velocity

The slow-sweep limit can be dropped for a point conditioner. As $a\to0$ the arc of contact shrinks to $\theta=0$, and the cross term in Eq. (3) vanishes. The sliding speed becomes $v=(\Omega^2r^2+\dot\xi^{\,2})^{1/2}$.

Contact with the ring occurs at $\xi=x$, where Eq. (8) gives $\dot\xi^{\,2}=\omega^2(A^2-x^2)$ on both crossings. Equation (5) is linear in $v$, so the wear rate is multiplied by $v/(\Omega r)$:

$$
W=S(x)\,W_{\mathrm{pt}},\qquad S(x)=\sqrt{1+\frac{\omega^2\,(A^2-x^2)}{\Omega^2\,(r_0+x)^2}} . \tag{17}
$$

To bound this factor, use the identity

$$
\frac{A^2}{r_0^2-A^2}-\frac{A^2-x^2}{(r_0+x)^2}=\frac{(r_0x+A^2)^2}{(r_0^2-A^2)(r_0+x)^2} .
$$

Its right side is non-negative because $r_0>A$. Combining it with the inequality $\sqrt{1+b}\le1+b/2$, valid for $b\ge0$, gives

$$
1\le S\le1+\frac{\omega^2A^2}{2\,\Omega^2\,(r_0^2-A^2)} . \tag{18}
$$

The correction is of second order in $\omega/\Omega$. At the turning points $S=1$, so including the sweep velocity leaves the divergence in Eq. (14) and its coefficient unchanged.

## 7. Rounding by a disc of finite size

We return to Eq. (11), which assumes a slow sweep and a narrow disc but keeps $a$ finite. The footprint obeys $g\le2/(\pi a)$, and $P$ integrates to 1. It follows that $W\le KF\Omega/(\pi^2a)$ at every radius, so a finite disc has finite peaks. The worn band now extends to $|x|=A+a$.

### Away from the turning points

For $a<A-|x|$, expand $P(x-s)$ in powers of $s$ under the integral. The odd powers drop out because $g$ is even. The substitution $s=a\sin\psi$ gives the second moment of the footprint:

$$
\int_{-a}^{a}s^2g\,ds=\frac{2a^2}{\pi}\int_{-\pi/2}^{\pi/2}\sin^2\psi\cos^2\psi\,d\psi=\frac{a^2}{4} .
$$

Thus $W=C\,(P+a^2P''/8+\dots)$, where primes denote derivatives with respect to position. Differentiating Eq. (9) twice gives $P''/P=(A^2+2x^2)/(A^2-x^2)^2$, and so

$$
\frac{W}{W_{\mathrm{pt}}}=1+\frac{a^2}{8}\,\frac{A^2+2x^2}{(A^2-x^2)^2}+O(a^4) . \tag{19}
$$

Near a turning point the correction term approaches $3a^2/(32d^2)$. The point-conditioner limit therefore requires the disc radius to be small compared with the distance $d$.

### Near a turning point

Both $g$ and $P$ are even, so the two grooves described by Eq. (11) are mirror images, and it suffices to treat the outer one. Write $x=A-ay$, so that $y$ is the distance inward from the turning point in disc radii, and put $s=-aq$. The disc centre then lies at the distance $a(y-q)$ inside the turning point, which requires $q<y$.

For $a/A\to0$ at fixed $y$, Eq. (9) reduces to $P=1/[\pi\sqrt{2(y-q)\,aA}\,]$. With $C=\pi AW_0$, Eq. (11) becomes

$$
W\simeq W_0\sqrt{\frac{A}{2a}}\;\Phi(y),\qquad \Phi(y)=\frac{2}{\pi}\int_{-1}^{\min(1,\,y)}\frac{\sqrt{1-q^2}}{\sqrt{y-q}}\,dq , \tag{20}
$$

for $y>-1$. For $y>1$ the limits are fixed and the integrand falls as $y$ grows, so $\Phi$ decreases. At large $y$ it approaches $y^{-1/2}$, which recovers Eq. (14). The maximum must therefore lie in the range $-1<y\le1$.

In that range, set $m=(1+y)/2$ and substitute $q=-1+(1+y)\sin^2\varphi$. With the abbreviation $\Delta=\sqrt{1-m\sin^2\varphi}$, the factors in the integral are

$$
1+q=(1+y)\sin^2\varphi,\qquad 1-q=2\Delta^2,\qquad y-q=(1+y)\cos^2\varphi ,
$$

and $dq=2(1+y)\sin\varphi\cos\varphi\,d\varphi$. This gives

$$
\Phi=\frac{8\sqrt2}{\pi}\int_0^{\pi/2}m\sin^2\varphi\;\Delta\,d\varphi .
$$

The integrand is reduced by the following identity, which is verified by carrying out the derivative and multiplying through by $\Delta$:

$$
3m\sin^2\varphi\;\Delta=(2m-1)\,\Delta+\frac{1-m}{\Delta}-m\,\frac{d}{d\varphi}\left(\Delta\sin\varphi\cos\varphi\right).
$$

The last term integrates to zero, because $\sin\varphi\cos\varphi$ vanishes at both limits. The other two terms give the complete elliptic integrals of parameter $m$, defined as $\mathcal E=\int_0^{\pi/2}\Delta\,d\varphi$ and $\mathcal K=\int_0^{\pi/2}d\varphi/\Delta$. The shape of the groove is then

$$
\Phi=\frac{8\sqrt2}{3\pi}\left[(2m-1)\,\mathcal E+(1-m)\,\mathcal K\right]. \tag{21}
$$

### Position and rate of the deepest wear

The derivatives of the elliptic integrals are

$$
\frac{d\mathcal E}{dm}=\frac{\mathcal E-\mathcal K}{2m},\qquad \frac{d\mathcal K}{dm}=\frac{\mathcal E-(1-m)\,\mathcal K}{2m(1-m)} .
$$

With them, the derivative of the bracket in Eq. (21) is $\tfrac32(2\mathcal E-\mathcal K)$. Since $dm/dy=1/2$,

$$
\frac{d\Phi}{dy}=\frac{2\sqrt2}{\pi}\,(2\mathcal E-\mathcal K) . \tag{22}
$$

At $m=0$ the difference $2\mathcal E-\mathcal K$ equals $\pi/2$. As $m$ rises toward 1, $\mathcal E$ falls and $\mathcal K$ grows without bound, so the difference changes sign once. Solving $\mathcal K=2\mathcal E$ numerically gives the root $m_*$ = 0.826, which by $m=(1+y)/2$ corresponds to $y_*$ = 0.652.

At this root the bracket in Eq. (21) reduces to $\mathcal E(m_*)$. The maximum of $\Phi$ is therefore $\Phi_*=8\sqrt2\,\mathcal E(m_*)/(3\pi)$ = 1.39. To leading order in $a/A$, the peak rate and its position are

$$
W_{\max}\simeq\Phi_*\,W_0\sqrt{\frac{A}{2a}}\qquad\text{at}\qquad |x|=A-y_*\,a . \tag{23}
$$

The bottom of each groove lies inside the turning point, by less than one disc radius. The width of the rounded region scales as $a$, and the peak rate at fixed force scales as $a^{-1/2}$. Halving the peak rate thus takes a disc of four times the radius.

## 8. Numerical illustration: mid-sweep and 90 percent of the amplitude

Consider a model pad with an assumed Preston coefficient $K$ of 1.0 × 10⁻¹⁰ $\mathrm{Pa^{-1}}$. The rates and depths below belong to this model, while their ratios do not depend on $K$. The operating conditions are:

| Quantity | Value |
|---|---|
| Force $F$ | 5 N |
| Pad angular velocity $\Omega$ | 10 rad/s |
| Sweep angular frequency $\omega$ | 1 rad/s |
| Mid-sweep radius $r_0$ | 200 mm |
| Amplitude $A$ | 100 mm |
| Disc radius $a$ | 5 mm |

We compare the wear at $x=0$ with the wear at $x=\pm fA$, where $f$ = 0.9.

**Point conditioner.** Equation (13) gives a mid-sweep rate $W_0$ of 2.53 nm/s. At $x=\pm fA$ the rate is higher by the factor $1/\sqrt{1-f^2}$ = 2.29, and equals 5.81 nm/s.

After 500 cycles, which take 3142 s, the mean depth removed around the ring is 7.96 µm at mid-sweep and 18.3 µm at $x=\pm fA$. These means differ by 10.3 µm. By Eq. (16), the two strips beyond $\pm fA$ supply 28.7 percent of the removed volume, although they cover 10 percent of the swept area.

**Effect of the three limits.** The table sets Eq. (12) beside the forms that keep the sweep velocity, the disc size, or the disc size together with the curvature of the rings. The last two rows are obtained by numerical integration. Rates are in nm/s.

| Form | $W(0)$ | $W(+fA)$ | $W(-fA)$ | $W(+fA)/W(0)$ |
|---|---|---|---|---|
| Point conditioner, Eq. (12) | 2.533 | 5.811 | 5.811 | 2.294 |
| With sweep velocity, Eq. (17) | 2.536 | 5.812 | 5.816 | 2.292 |
| Finite disc, Eq. (11) | 2.534 | 5.957 | 5.957 | 2.351 |
| Finite disc and curved rings, Eqs. (6) and (10) | 2.534 | 5.954 | 5.967 | 2.350 |

By Eq. (18), the sweep velocity raises the rate by at most 0.17 percent anywhere in the band. At $x=\pm fA$ the disc size has the larger effect, because these rings lie 10 mm from a turning point and $a/d$ = 0.50. There Eq. (11) exceeds the point value by 2.5 percent, of which the second-order term in Eq. (19) accounts for 2.3 percentage points. At mid-sweep the excess is 0.031 percent.

**Bottom of the groove.** Equation (23) places the deepest wear 3.26 mm inside each turning point and gives a rate there of 4.41 times $W_0$. Numerical integration of Eq. (11) at the same position gives 4.43 times $W_0$. The rings at $x=\pm fA$ thus lie on the flanks of the grooves. They wear 2.29 times as fast as mid-sweep for a point conditioner, and 2.35 times as fast for the finite disc of Eq. (11).